# Breakdown statistics in a percolation cell model with nine forward neighbours: verification in Python

```python
"""Percolation cell model of dielectric breakdown.
Result under test: if each defective cell can connect to nine cells of the
next layer, the failure probability at low defect density is
    F = N * 9**(n-1) * lam**n * (1 + O(lam)),
which is 9**(n-1) times the straight-column value, with the same Weibull
slope n*alpha.
n: layers, N: cells per layer, lam = (t/tau)**alpha: cell defect probability,
H = -ln(1-F): cumulative hazard, K = N*9**(n-1): number of forward paths.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants
from scipy.optimize import brentq

STEPS = list(product((-1, 0, 1), repeat=2))


def forward_masks(rows, cols, straight=False, wrap_rows=True):
    """Bit mask of the next-layer cells reachable from each cell."""
    masks = []
    for r, c in product(range(rows), range(cols)):
        mask = 0
        for dr, dc in ([(0, 0)] if straight else STEPS):
            if wrap_rows or 0 <= r + dr < rows:
                mask |= 1 << (((r + dr) % rows) * cols + (c + dc) % cols)
        masks.append(mask)
    return masks


def exact_failure(masks, cell_probs, n):
    """Exact F from the distribution of the set of reached cells."""
    size = 1 << len(masks)
    reach = np.zeros(size, dtype=np.int64)
    for i, mask in enumerate(masks):
        reach[1 << i:2 << i] = reach[:1 << i] | mask
    dist = np.zeros(size)
    dist[-1] = 1.0
    for layer in range(n):
        for i, p in enumerate(cell_probs):
            view = dist.reshape(-1, 2, 1 << i)
            view[:, 0] += (1 - p) * view[:, 1]
            view[:, 1] *= p
        if layer < n - 1:
            dist = np.bincount(reach, weights=dist, minlength=size)
    return dist[1:].sum()


def inner_pairs(side):
    """Pairs of interchangeable cells in an inner layer, periodic side."""
    common = {}
    for a, b in product(STEPS, repeat=2):
        d = ((a[0] + b[0]) % side, (a[1] + b[1]) % side)
        common[d] = common.get(d, 0) + 1
    return sum(m * (m - 1) // 2 for m in common.values())


def clustering(n, side=9):
    return 8 + (n - 2) * inner_pairs(side) / 81


def pair_ratio(n, lam, shape):
    """Summed probability of intersecting path pairs over K*lam**n."""
    def spread(a):
        out = np.zeros_like(a)
        for dx, dy in product(range(-2, 3), repeat=2):
            ways = (3 - abs(dx)) * (3 - abs(dy))
            out += ways * np.roll(a, (dx, dy), (0, 1))
        return out
    weight = np.full(shape, lam**2)
    weight[0, 0] = lam
    met = np.zeros(shape)
    met[0, 0] = lam
    unmet = np.full(shape, lam**2)
    unmet[0, 0] = 0.0
    for _ in range(n - 1):
        fresh = spread(unmet)
        met = spread(met) * weight
        met[0, 0] += fresh[0, 0] * lam
        unmet = fresh * lam**2
        unmet[0, 0] = 0.0
    single = 9**(n - 1) * lam**n
    return (met.sum() - single) / (2 * single)


def row_path_sum(weights, n):
    """Sum over row sequences, walls at both ends, of weight products."""
    m = len(weights)
    link = np.eye(m) + np.eye(m, k=1) + np.eye(m, k=-1)
    vector = weights.copy()
    for _ in range(n - 1):
        vector = weights * (link @ vector)
    return vector.sum()


def is_connected(cells, side, sideways):
    """Graph search from layer 0 to layer 2 through defective cells."""
    def near(u, v):
        return (u - v) % side in (0, 1, side - 1)
    stack = [c for c in cells if c[0] == 0]
    seen = set(stack)
    while stack:
        a = stack.pop()
        if a[0] == 2:
            return True
        for b in cells:
            dl = b[0] - a[0]
            allowed = abs(dl) <= 1 if sideways else dl == 1
            if (b not in seen and allowed and near(a[1], b[1])
                    and near(a[2], b[2])):
                seen.add(b)
                stack.append(b)
    return False


# --- exact small-lattice tests -------------------------------------------
nine = forward_masks(4, 4)
one = forward_masks(4, 4, straight=True)
cells = 16


def F_nine(lam, n):
    return exact_failure(nine, [lam] * cells, n)


def F_one(lam, n):
    return exact_failure(one, [lam] * cells, n)


ratios = {}
for n in range(2, 6):
    lam = 1e-5
    ratios[n] = F_nine(lam, n) / F_one(lam, n)
    # remaining deviation is of order clustering * lam, below 2e-4
    assert abs(ratios[n] / 9**(n - 1) - 1) < 3e-4
    K = cells * 9**(n - 1)

    def deficit(x):
        return (1 - F_nine(x, n) / (K * x**n)) / x
    measured = 2 * deficit(5e-5) - deficit(1e-4)
    assert abs(measured - clustering(n, side=4)) < 1e-3
    lam, step = 2e-4, 0.01
    logs = [np.log(-np.log1p(-F_nine(lam * np.exp(s), n)))
            for s in (-step, step)]
    slope = (logs[1] - logs[0]) / (2 * step)
    assert abs(slope - (n - clustering(n, side=4) * lam)) < 5e-5
    for lam in (0.003, 0.01, 0.03):
        hazard = -np.log1p(-F_nine(lam, n))
        lower = K * lam**n * (1 - pair_ratio(n, lam, (4, 4)))
        assert lower <= hazard <= -K * np.log1p(-lam**n)

# independent straight columns
assert abs(F_one(0.2, 3) - (1 - (1 - 0.2**3)**cells)) < 1e-12

# lifetime shift at equal failure probability
alpha = 0.4
target = 1e-12
roots = [brentq(lambda x: np.log(f(np.exp(x), 3) / target), -16, -5)
         for f in (one, nine)] if False else [
    brentq(lambda x, f=f: np.log(f(np.exp(x), 3) / target), -16, -5)
    for f in (F_one, F_nine)]
life_ratio_small = np.exp((roots[0] - roots[1]) / alpha)
assert abs(life_ratio_small / 9**(2 / (3 * alpha)) - 1) < 1e-3

# unequal rows between walls
row_weights = np.array([3.0, 1.0, 1.0, 1.0])
walled = forward_masks(4, 4, wrap_rows=False)
for n in (2, 3, 4, 5):
    lam = 1e-6
    exact = exact_failure(walled, list(np.repeat(row_weights, 4) * lam), n)
    counted = 4 * 3**(n - 1) * row_path_sum(row_weights, n) * lam**n
    assert abs(exact / counted - 1) < 2e-4

# --- four-cell defect sets in three layers, 5 x 5 periodic cells ----------
side = 5
plane = list(product(range(side), repeat=2))
failing = {False: 0, True: 0}
for double in range(3):
    fixed, free = (double + 1) % 3, (double + 2) % 3
    for pair in combinations(plane, 2):
        for q in plane:
            group = [(fixed, 0, 0), (free,) + q,
                     (double,) + pair[0], (double,) + pair[1]]
            for sideways in failing:
                failing[sideways] += is_connected(group, side, sideways)
other_cells = 3 * side**2 - 3
loss_forward = other_cells * 81 - failing[False]
assert loss_forward == round(81 * clustering(3))
assert inner_pairs(9) == 140
detours = failing[True] - failing[False]
assert detours == sum((9 - (3 - abs(x)) * (3 - abs(y)))**2
                      for x, y in STEPS)

# --- large-area Monte Carlo at K*lam**n = 1 -------------------------------
rng = np.random.default_rng(12345)
mc_side, mc_n, batches, batch = 60, 3, 16, 400
mc_K = mc_side**2 * 9**(mc_n - 1)
mc_lam = mc_K**(-1 / mc_n)
failed = 0
for _ in range(batches):
    wet = np.ones((batch, mc_side, mc_side), dtype=bool)
    for layer in range(mc_n):
        if layer:
            for axis in (1, 2):
                wet = wet | np.roll(wet, 1, axis) | np.roll(wet, -1, axis)
        wet = wet & (rng.random(wet.shape, dtype=np.float32) < mc_lam)
    failed += int(wet.any(axis=(1, 2)).sum())
samples = batches * batch
mc_F = failed / samples
mc_H = -np.log1p(-mc_F)
mc_error = np.sqrt(mc_F / (samples * (1 - mc_F)))
mc_low = 1 - pair_ratio(mc_n, mc_lam, (mc_side, mc_side))
mc_high = -mc_K * np.log1p(-mc_lam**mc_n)
assert mc_low - 4 * mc_error < mc_H < mc_high + 4 * mc_error

# --- worked example: low-k comb under accelerated stress ------------------
spacing, height, cell = 10.0, 20.0, 2.0           # nm
length = 0.1                                      # m
tau = 1e9                                         # h
n = round(spacing / cell)
rows = round(height / cell)
N = rows * round(length / (cell * constants.nano))
K = N * 9**(n - 1)
beta = n * alpha
factor = 9**(n - 1)
c_n = clustering(n)
c_side = c_n - (n - 2) * detours / 81


def life(hazard, paths):
    return tau * (hazard / paths)**(1 / beta)


print(f"Small lattice, n=5: exact F ratio = {ratios[5]:.2f}")
print(f"Small lattice, n=3: lifetime ratio = {life_ratio_small:.3f}")
print(f"Inner-layer pairs = {inner_pairs(9)}, detours = {detours}")
print(f"Monte Carlo: cells per layer = {mc_side**2}, layers = {mc_n}")
print(f"Monte Carlo: samples = {samples}, lambda = {mc_lam:.5f}")
print(f"Monte Carlo: F = {mc_F:.4f}")
print(f"Monte Carlo: H = {mc_H:.3f} +/- {mc_error:.3f}")
print(f"Bounds on that H: {mc_low:.3f} to {mc_high:.3f}")
print(f"Spacing = {spacing:.0f} nm, height = {height:.0f} nm")
print(f"Cell size = {cell:.0f} nm, facing length = {length:.1f} m")
print(f"alpha = {alpha:.1f}, tau = {tau:.1e} h")
print(f"Layers n = {n}, rows = {rows}, cells per layer N = {N:.2e}")
print(f"Path factor 9^(n-1) = {factor}, paths K = {K:.4e}")
print(f"Weibull slope n*alpha = {beta:.2f}")
print(f"Lifetime ratio = {9**((n - 1) / beta):.2f}")
print(f"Clustering coefficient c_n = {c_n:.3f}")
print(f"Same with sideways links = {c_side:.3f}")
for F in (1e-4, 1 - np.exp(-1)):
    H = -np.log1p(-F)
    t_one, t_nine = life(H, N), life(H, K)
    lam = (t_nine / tau)**alpha
    R = pair_ratio(n, lam, (rows, 21))
    saturation = 1 - (-np.expm1(-lam) / lam)**n
    F_straight = -np.expm1(N * np.log1p(-lam**n))
    tag = f"At {100 * F:.2f} %:"
    print(f"{tag} life, straight = {t_one:.4g} h")
    print(f"{tag} life, nine neighbours = {t_nine:.4g} h")
    print(f"{tag} lambda, nine neighbours = {lam:.4e}")
    print(f"{tag} straight F at that time = {F_straight:.4e}")
    print(f"{tag} first clustering loss of H = {100 * c_n * lam:.2f} %")
    print(f"{tag} upper bound on loss R = {100 * R:.2f} %")
    print(f"{tag} loss with sideways links = {100 * c_side * lam:.2f} %")
    print(f"{tag} slope with clustering = {alpha * (n - c_n * lam):.4f}")
    print(f"{tag} loss by cell saturation = {100 * saturation:.2f} %")
    if F < 0.01:
        lam_low = lam

# walls and a defect-rich top row
flat = np.ones(rows)
rich = flat.copy()
top_ratio = 3.0
rich[0] = top_ratio
wall_share = row_path_sum(flat, n) / (rows * 3**(n - 1))
rich_gain = row_path_sum(rich, n) / (rows * 3**(n - 1))
rich_factor = 3**(n - 1) * row_path_sum(rich, n) / np.sum(rich**n)
print(f"Walls: share of paths kept = {wall_share:.4f}")
print(f"Walls: path factor = {factor * wall_share:.0f}")
print(f"Top-row defect probability ratio = {top_ratio:.1f}")
print(f"Top row and walls: H multiplied by {rich_gain:.3f}")
print(f"Top row and walls: path factor = {rich_factor:.0f}")

# spacing spread between dies, lifetime falling as exp(-gamma*field);
# n is held at 5 in every die, and the 0.01 % results depend on this:
# dies narrow enough to lose a layer would raise H and lower the slope
voltage, gamma, sigma = 4.0, 4.0, 0.3             # V, cm/MV, nm


def field(gap_nm):
    per_metre = voltage / (gap_nm * constants.nano)
    return per_metre * constants.centi / constants.mega


gaps = spacing + sigma * np.linspace(-6, 6, 4001)
share = np.exp(-0.5 * ((gaps - spacing) / sigma)**2)
share /= share.sum()
boost = np.exp(beta * gamma * (field(gaps) - field(spacing)))


def mixed_hazard(H):
    return -np.log1p(-np.sum(share * -np.expm1(-H * boost)))


print(f"Stress = {voltage:.1f} V, field = {field(spacing):.2f} MV/cm")
print(f"gamma = {gamma:.1f} cm/MV, spacing sigma = {sigma:.1f} nm")
for F in (1e-4, 1 - np.exp(-1)):
    H = -np.log1p(-F)
    up, down = mixed_hazard(H * np.exp(0.001)), mixed_hazard(
        H * np.exp(-0.001))
    mixed_slope = beta * np.log(up / down) / 0.002
    tag = f"Spread, nominal {100 * F:.2f} %:"
    print(f"{tag} H multiplied by {mixed_hazard(H) / H:.3f}")
    print(f"{tag} slope = {mixed_slope:.4f}")

# area fraction with one layer missing that doubles the failure hazard
# at the nominal 0.01 % time; the fraction grows with lam at later times
extra_field = field(spacing - cell) - field(spacing)
lam_gain = np.exp(alpha * gamma * extra_field)
fraction_plain = 9 * lam_low
fraction_field = fraction_plain / lam_gain**(n - 1)
print(f"Missing layer: field rise = {extra_field:.2f} MV/cm")
print(f"Missing layer: matching fraction, same field = "
      f"{fraction_plain:.3e}")
print(f"Missing layer: matching fraction, raised field = "
      f"{fraction_field:.3e}")
print(f"Missing layer: slope of that area alone = {(n - 1) * alpha:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
Small lattice, n=5: exact F ratio = 6560.04
Small lattice, n=3: lifetime ratio = 38.938
Inner-layer pairs = 140, detours = 136
Monte Carlo: cells per layer = 3600, layers = 3
Monte Carlo: samples = 6400, lambda = 0.01508
Monte Carlo: F = 0.5827
Monte Carlo: H = 0.874 +/- 0.015
Bounds on that H: 0.830 to 1.000
Spacing = 10 nm, height = 20 nm
Cell size = 2 nm, facing length = 0.1 m
alpha = 0.4, tau = 1.0e+09 h
Layers n = 5, rows = 10, cells per layer N = 5.00e+08
Path factor 9^(n-1) = 6561, paths K = 3.2805e+12
Weibull slope n*alpha = 2.00
Lifetime ratio = 81.00
Clustering coefficient c_n = 13.185
Same with sideways links = 8.148
At 0.01 %: life, straight = 447.2 h
At 0.01 %: life, nine neighbours = 5.521 h
At 0.01 %: lambda, nine neighbours = 4.9753e-04
At 0.01 %: straight F at that time = 1.5242e-08
At 0.01 %: first clustering loss of H = 0.66 %
At 0.01 %: upper bound on loss R = 0.66 %
At 0.01 %: loss with sideways links = 0.41 %
At 0.01 %: slope with clustering = 1.9974
At 0.01 %: loss by cell saturation = 0.12 %
At 63.21 %: life, straight = 4.472e+04 h
At 63.21 %: life, nine neighbours = 552.1 h
At 63.21 %: lambda, nine neighbours = 3.1391e-03
At 63.21 %: straight F at that time = 1.5240e-04
At 63.21 %: first clustering loss of H = 4.14 %
At 63.21 %: upper bound on loss R = 4.32 %
At 63.21 %: loss with sideways links = 2.56 %
At 63.21 %: slope with clustering = 1.9834
At 63.21 %: loss by cell saturation = 0.78 %
Walls: share of paths kept = 0.8198
Walls: path factor = 5378
Top-row defect probability ratio = 3.0
Top row and walls: H multiplied by 2.323
Top row and walls: path factor = 605
Stress = 4.0 V, field = 4.00 MV/cm
gamma = 4.0 cm/MV, spacing sigma = 0.3 nm
Spread, nominal 0.01 %: H multiplied by 1.686
Spread, nominal 0.01 %: slope = 1.9996
Spread, nominal 63.21 %: H multiplied by 0.977
Spread, nominal 63.21 %: slope = 1.4325
Missing layer: field rise = 1.00 MV/cm
Missing layer: matching fraction, same field = 4.478e-03
Missing layer: matching fraction, raised field = 7.440e-06
Missing layer: slope of that area alone = 1.60
ALL CHECKS PASSED
```
